# Third-body exclusion in ionised-impurity scattering: two derivations and their limits

Take electrons in a GaAs-like crystal at 300 K with $10^{17}$ ionised impurities per cm³ but, because of compensation, only $10^{16}$ free electrons per cm³. The Brooks-Herring formula gives an electron of energy 0.0388 eV a scattering rate of $1.47\times10^{14}\ \mathrm{s^{-1}}$. At its speed of $4.51\times10^{7}$ cm/s this is one collision every 3.1 nm. Yet the most probable distance from an impurity to its nearest neighbour is 11.7 nm. The formula makes the electron collide nearly four times within that distance.

The cause is the size of the target. The cross-section is 3265 nm², a disc of radius 32 nm, and several impurities lie within such a disc along each 11.7 nm of path. Brooks-Herring counts each of them as a separate two-body collision. Ridley's third-body exclusion lets only the closest one count.

## The two-body rate

Atomic units are used in the algebra. The carriers have an isotropic parabolic band of mass $m$, wavenumber $k$ and speed $v=k/m$. The dielectric constant is $\kappa$, the impurities are singly charged with density $N$, and $a_B=\kappa/m$ is the effective Bohr radius.

Let $U$ be the potential energy of an electron near a donor. In linear response to a slowly varying potential, the approximation used here, the electron density changes by $-U\,dn/d\mu$, where $\mu$ is the chemical potential, and Poisson's equation becomes

$$\nabla^2U-\beta^2U=\frac{4\pi}{\kappa}\delta(\mathbf r),\qquad \beta^2=\frac{4\pi}{\kappa}\frac{dn}{d\mu}.$$

Since $(\nabla^2-\beta^2)(e^{-\beta r}/r)=-4\pi\delta(\mathbf r)$, the solution is $U=-e^{-\beta r}/(\kappa r)$. An acceptor has the opposite sign. For a nondegenerate gas $n\propto e^{\mu/k_BT}$, so $\beta^2=4\pi n/(\kappa k_BT)$.

Fourier transformation replaces $\nabla^2$ by $-q^2$, which gives $|\tilde U|=4\pi/[\kappa(q^2+\beta^2)]$. In a volume $V$ the golden rule gives the rate into $d\Omega$ as $2\pi|\tilde U/V|^2\,V mk\,d\Omega/(2\pi)^3$. Division by the incident flux $k/(mV)$ gives

$$\frac{d\sigma}{d\Omega}=\frac{m^2|\tilde U|^2}{4\pi^2}=\frac{4}{a_B^2(q^2+\beta^2)^2}.$$

The sign of the charge has dropped out, as it does at this order of perturbation theory.

Scattering is elastic, so $x\equiv q^2=2k^2(1-\cos\theta)$ and $d\Omega=2\pi\sin\theta\,d\theta=\pi\,dx/k^2$. The cross-section for deflection by more than $\theta$ is the integral from $x$ to its largest value $4k^2$:

$$\Sigma(\theta)=\frac{4\pi}{a_B^2k^2}\left[\frac1{x+\beta^2}-\frac1{4k^2+\beta^2}\right].$$

At $x=0$ the bracket equals $4k^2/[\beta^2(4k^2+\beta^2)]$, so the total cross-section and the Brooks-Herring rate are

$$\sigma=\frac{16\pi}{a_B^2\beta^2(\beta^2+4k^2)},\qquad w=Nv\sigma .$$

## First derivation: weighting each deflection

Assign to each angle an impact parameter $b$ such that closer passages deflect more. All deflections beyond $\theta$ then come from inside a disc of radius $b$, so

$$\pi b^2=\Sigma(\theta),\qquad \pi b_{\max}^2=\sigma .$$

Without screening this gives $b=\cot(\theta/2)/(a_Bk^2)$, which is the classical Rutherford relation. With screening it is an assignment, not the solution of an orbit.

Now allot a path length $a$ to one collision. An impurity at impact parameter $b$ counts only if no third body in the same length lies closer to the path. Let $P(b)$ be the probability that the cylinder of radius $b$ and length $a$ is empty. Widening it by $db$ adds a volume $2\pi ab\,db$. If impurity positions are independent, this shell is empty with probability $1-2\pi Nab\,db$, whatever the inner cylinder contains. Hence

$$\frac{dP}{db}=-2\pi NabP,\quad P(0)=1\quad\Rightarrow\quad P(b)=e^{-\pi Nab^2}=e^{-Na\Sigma}.$$

The two-body rate of events in the interval $d\Sigma$ is $Nv\,d\Sigma$. Multiplying by $P$ and integrating over the disc gives

$$w_R=Nv\int_0^\sigma e^{-Na\Sigma}d\Sigma=\frac va\left(1-e^{-Na\sigma}\right).$$

Because $N\sigma=w/v$, this is Ridley's rate,

$$\boxed{w_R=\frac va\left[1-\exp\left(-\frac{aw}{v}\right)\right]}$$

## Second derivation: counting empty segments

The same total follows without angles or impact parameters. Cut the path into segments of length $a$, each crossed in a time $a/v$. Around each segment draw a cylinder of cross-section $\sigma$. The mean number of impurities inside is

$$p=Na\sigma=\frac{aw}{v}.$$

Divide the cylinder into $M$ equal cells. For large $M$ each is occupied with probability $p/M$, independently of the others. The whole cylinder is empty with probability $(1-p/M)^M\to e^{-p}$.

An empty segment gives no collision. An occupied segment gives one, however many impurities it holds. The mean number of collisions per segment is therefore $1-e^{-p}$, and division by $a/v$ gives the boxed result. Brooks-Herring counts $p$ collisions per segment instead. The difference, $p-1+e^{-p}$, is the mean number of surplus impurities in the cylinder.

## The two limits

For $p\ll1$, expansion of the exponential gives

$$w_R=w\left(1-\frac p2+\frac{p^2}{6}-\cdots\right),$$

which is Brooks-Herring to leading order. For $p\gg1$ the exponential vanishes and $w_R\to v/a$.

The condition for the first limit is $w\ll v/a$. A small $w$ by itself is not enough. As $k\to0$ at fixed screening, $\sigma$ tends to a constant and $w=Nv\sigma$ tends to zero, but

$$p\to\frac{16\pi Na}{a_B^2\beta^4},$$

which need not be small. With $10^{17}$ free electrons per cm³ this limit is 19.2. At $10^{-5}$ eV the Brooks-Herring rate is lower than at 0.0388 eV, yet Ridley's rate is only 0.053 of it. This is a property of the formulas: the screened donor binds a level, so the Born series does not converge for such slow carriers and the Born rate cannot be relied on.

The ceiling also depends on what is meant by spacing. The distance $r$ to the nearest neighbour has the probability density $4\pi Nr^2\exp(-4\pi Nr^3/3)$: a shell holds an impurity while the sphere inside it is empty. The density is largest where $2r-4\pi Nr^4=0$, that is, at

$$a=(2\pi N)^{-1/3}.$$

This is Ridley's length. It is the most probable distance, not the mean. The mean is the integral of the empty-sphere probability,

$$\int_0^\infty e^{-4\pi Nr^3/3}dr=\Gamma(4/3)\left(\frac{4\pi N}{3}\right)^{-1/3}.$$

The two are 11.7 and 11.9 nm here, so calling $v/a$ the speed divided by the mean nearest-neighbour distance is right to about 2%. The length $N^{-1/3}$, also called a mean spacing, is 21.5 nm and would give a much lower ceiling.

## What each derivation assumes

Both derivations take the impurities to be independently placed, use a finite Born cross-section, and allow one collision per length $a$. The ceiling $v/a$ comes from this last assumption; neither derivation proves it from the quantum mechanics of many scatterers. Correlated impurity positions would change the probability of an empty cylinder in both.

They differ in what they need to know about the collision that survives. The second needs no rule for choosing it: the closest impurity, or one picked at random, gives the same $w_R$. The first needs the ordering of angle with impact parameter, and in return it predicts the angular distribution. That matters for mobility, since momentum relaxation weights each event by $1-\cos\theta=x/2k^2$.

To find the momentum-relaxation rate, define

$$s=Na\Sigma,\qquad A=\frac{4\pi Na}{a_B^2k^2},\qquad s_0=\frac{A}{4k^2+\beta^2}.$$

The expression for $\Sigma$ becomes $s=A/(x+\beta^2)-s_0$, so $x=A/(s+s_0)-\beta^2$. The rate is

$$\frac1{\tau_R}=\frac va\int_0^p\frac{x}{2k^2}e^{-s}ds
=\frac{v}{2k^2a}\left\{Ae^{s_0}\left[E_1(s_0)-E_1\left(\frac A{\beta^2}\right)\right]-\beta^2(1-e^{-p})\right\},$$

where $E_1(z)=\int_z^\infty e^{-t}dt/t$. The substitution $t=s+s_0$ produces the two exponential integrals, and $s_0+p=A/\beta^2$.

Without the exclusion factor, the same weighting gives the Brooks-Herring momentum rate. With $|d\Sigma|=4\pi\,dx/[a_B^2k^2(x+\beta^2)^2]$ and $g=4k^2/\beta^2$,

$$\frac1{\tau_{BH}}=\frac{2\pi Nv}{a_B^2k^4}\int_0^{4k^2}\frac{x\,dx}{(x+\beta^2)^2}
=\frac{2\pi Nv}{a_B^2k^4}\left[\ln(1+g)-\frac g{1+g}\right].$$

This diverges logarithmically as screening is removed. Ridley's rate stays finite. For $\beta\to0$ we have $A=4k^2s_0$ and $E_1(A/\beta^2)\to0$, so

$$\frac1{\tau_R}\to\frac{2v}{a}\,s_0e^{s_0}E_1(s_0),\qquad s_0=\frac{\pi Na}{a_B^2k^4}.$$

The momentum rate therefore does not saturate at $v/a$. It cannot exceed $2v/a$, because $1-\cos\theta\le2$ and $\int_0^pe^{-s}ds\le1$. For $s_0\gg1$ the unscreened rate approaches that bound: nearly every surviving collision is then a reversal. At 0.001 eV it is $1.85\,v/a$. For a bare Coulomb centre the Born cross-section equals the exact one, but for the screened donors of the two cases below the Born series does not converge at this energy.

If the surviving impurity were instead picked at random from those in the disc, its position would be uniform over the disc and the angular distribution would remain that of Brooks-Herring. The momentum rate would then be $(w_R/w)/\tau_{BH}$. The two selection rules agree on the total but not on the mobility.

## Two doping cases

The inputs are $m=0.067$ electron masses, $\kappa=12.9$, $T=300$ K and $N=10^{17}\ \mathrm{cm^{-3}}=10^{-4}\ \mathrm{nm^{-3}}$. They give $a_B=10.19$ nm. The carrier energy is $1.5k_BT=0.0388$ eV, so $k=0.261\ \mathrm{nm^{-1}}$ and the ceiling is $v/a=3.865\times10^{13}\ \mathrm{s^{-1}}$. Case A is uncompensated, with $n=10^{17}\ \mathrm{cm^{-3}}$. Case B is the opening example, with $n=10^{16}\ \mathrm{cm^{-3}}$. Impurity density, temperature and carrier energy are the same in both.

In case B the screening length is 42.9 nm, so $\beta^2=5.43\times10^{-4}\ \mathrm{nm^{-2}}$, and $4k^2=0.273\ \mathrm{nm^{-2}}$. Then

$$\sigma=\frac{16\pi}{(10.19)^2(5.43\times10^{-4})(0.273)}\approx3.27\times10^3\ \mathrm{nm^2},$$

$$p=10^{-4}\times11.675\times3265=3.81,\qquad 1-e^{-p}=0.978.$$

The total rate is thus 98% of the ceiling. In case A the screening length is 13.6 nm, $\sigma=321$ nm² and $p=0.375$, and the result is 31% of the ceiling.

| | A | B |
|---|---:|---:|
| Total, Brooks-Herring ($10^{12}$ s⁻¹) | 14.5 | 147 |
| Total, Ridley ($10^{12}$ s⁻¹) | 12.1 | 37.8 |
| Momentum, Brooks-Herring ($10^{12}$ s⁻¹) | 1.74 | 3.07 |
| Momentum, Ridley ($10^{12}$ s⁻¹) | 1.65 | 2.40 |

The counting was tested with impurities placed at random around 200,000 path segments. The fraction of occupied segments was 0.3135 in A and 0.9782 in B, against predicted values of 0.3124 and 0.9779. This tests the statistics, not the physical assumption of one collision per segment.

In case B, exclusion divides the total rate by 3.9 but lowers the momentum rate by only 22%. The factor $e^{-Na\Sigma}$ is smallest where $\Sigma$ is largest, at small angles, and those collisions remove little momentum. Random selection would have given a momentum rate of $(37.8/147)\times3.07\times10^{12}\approx0.79\times10^{12}\ \mathrm{s^{-1}}$, a third of the value for the closest impurity.

Lowering the free density further at fixed $N$ and energy shows the two limits apart. At $10^{14}\ \mathrm{cm^{-3}}$, $p=382$ and the total equals $v/a$ to the digits printed. Ridley's momentum rate has levelled off at $0.066\,v/a$, its unscreened value. The Brooks-Herring momentum rate has reached $0.149\,v/a$ and gains about $0.035\,v/a$ per decade of density. That is the logarithm at work: for $g\gg1$ the gain is $2s_0\ln10$, with $s_0=0.0076$ for these numbers. This sweep shows how the formulas behave, not a real crystal: at $10^{14}\ \mathrm{cm^{-3}}$ the random impurity potential would have an rms size of about 0.058 eV, more than twice $k_BT$, and linear screening fails. In case B the same estimate gives 0.018 eV, about $0.7\,k_BT$, so linear screening is already a rough approximation there.

For the mobility, let a force $F$ act along $z$. The linearised Boltzmann equation gives a change $Fv_z\tau f_0/k_BT$ in a Maxwell distribution $f_0$. The mean drift velocity is then $F\langle v^2\tau\rangle/(3k_BT)$, so in atomic units the mobility is $\langle v^2\tau\rangle/(3k_BT)$. With impurity scattering alone, exclusion raises it by about 3%, to 30,500 cm²/Vs, in A and by about 15%, to 20,900 cm²/Vs, in B.

## Comparison with a real channel

Case A resembles the doped layer of a GaAs MESFET, where doping near $10^{17}\ \mathrm{cm^{-3}}$ is a typical rough value; case B is much more strongly compensated than such a layer is meant to be. The mobilities above are not device mobilities. Polar-optical phonons, left out so far, scatter this carrier at a calculated total rate of $5.0\times10^{12}\ \mathrm{s^{-1}}$. If that is used as a rough momentum rate, the combined rate in A is about four times the impurity part, and exclusion changes the combined rate by only about 1% in A and 8% in B. Weighting each phonon event by the forward momentum it removes lowers the phonon rate to about $3.3\times10^{12}\ \mathrm{s^{-1}}$. The combined rate in A is then about three times the impurity part, and exclusion changes the combined rate by about 2% in A and 11% in B. These figures hold at one energy, just above the 0.036 eV emission threshold; at 0.035 eV the phonon momentum rate is only $0.7\times10^{12}\ \mathrm{s^{-1}}$. If the combined momentum rate is averaged over the Maxwell distribution as a relaxation rate, which is a rough treatment for inelastic phonons, exclusion raises the mobility by about 3% in A and 12% in B, close to the impurity-only values.

Other choices and omissions affect the impurity rates themselves:

- **Choice of $a$.** Using $N^{-1/3}$ lowers the total rate by 13% in A and 45% in B. This is the largest uncertainty found for the total in B. The choice also affects transport: with $N^{-1/3}$ exclusion lowers the momentum rate by 9% in A and 31% in B instead of 5% and 22%, and raises the impurity mobility by 5% and 24% instead of 3% and 15%.
- **Binding to donors.** A simple occupation estimate that counts only the lowest donor level, with its full statistical weight, binds 26% of the electrons in A and 22% in B. If bound electrons took no part in screening, $\sigma$ at fixed $N$ would rise by about 36% and 28%. If the donor occupation instead follows the local potential in equilibrium, it also contributes to $\beta^2$, and the rise is only about 7% and 1%. In B there is also a second, barely bound level; with full weight it would raise the bound share to 34% and the increase in $\sigma$ to about 51% without screening by bound electrons, or 2% with it. These levels are those of the original screening length. If bound electrons do not screen, the longer screening length in B also binds a $p$ level, and repeating the estimate with full weights gives a bound share of about 54%; in A the share stays near 26%. Full weights overstate the effect of levels much shallower than $k_BT$, so these figures show sensitivity rather than a prediction.
- **Born approximation.** A partial-wave calculation changes the momentum cross-section of a donor by +8% in A and by less than 1% in B. For the acceptors in B it is 10% lower.
- **Degeneracy.** Fermi statistics lower $\beta^2$ by 7.5% in A, which raises $\sigma$ by about 8%. In B the change in $\beta^2$ is below 1%.
- **Local screening.** The response of a nondegenerate gas weakens at large $q$. Including this raises the Brooks-Herring total by about 2% and the momentum rates by about 3% in A; in B the changes are below 1%.
- **Band shape.** In a simple nonparabolic band the speed at the same wavenumber is 4% lower.

A further difficulty is one of principle. A classical impact parameter for a Coulomb centre needs $1/(ka_B)\gg1$, while the Born approximation needs $1/(ka_B)\ll1$. Here the value is 0.38. Moreover $ka=3.0$, so the wavelength $2\pi/k$ is 24 nm, about twice the distance allotted to one collision. A cube one wavelength wide holds on average 1.4 impurities, so the wave cannot be assigned to one impurity at a time, and interference between waves scattered by different impurities is absent from the model. Ridley's rate is therefore best read as an interpolation between independent collisions and a chosen ceiling. Most of the values quoted here, with some further cases, are in the numerical output.

## Calculated quantities

```
mass 0.067 m_e, kappa 12.9, kappa_inf 10.9
T 300 K, kT 0.02585 eV, impurities 1.0e+17 cm^-3
LO phonon 0.036 eV, gap 1.42 eV (rough inputs)
carrier energy 0.03878 eV
effective Bohr radius 10.189 nm
wavenumber 0.2611 nm^-1, speed 4.512e+07 cm/s
a (most probable neighbour) 11.675 nm
mean neighbour distance 11.935 nm
N^(-1/3) 21.544 nm
k*a 3.049, k*a_B 2.661
ceiling v/a 3.865e+13 s^-1
A: free density 1.0e+17 cm^-3, 1/beta 13.58 nm
A: sigma 320.8 nm^2, b_max 10.10 nm, p 0.3745
A: total rate BH 1.447e+13, Ridley 1.207e+13 s^-1
A: Ridley/ceiling 0.3124, simulated 0.3135
A: momentum rate BH 1.736e+12, Ridley 1.648e+12 s^-1
A: impurity mobility BH 29691, Ridley 30527 cm2/Vs
A: Ridley total with mean distance 1.203e+13 s^-1
A: Ridley total with N^(-1/3) 1.045e+13 s^-1
A: donor partial-wave/Born total 0.999, momentum 1.080
A: acceptor partial-wave/Born total 0.850, momentum 0.816
A: Fermi/Debye beta^2 0.925
A: donor binding 0.00063 eV, bound share at most 0.259
B: free density 1.0e+16 cm^-3, 1/beta 42.93 nm
B: sigma 3265.1 nm^2, b_max 32.24 nm, p 3.8122
B: total rate BH 1.473e+14, Ridley 3.779e+13 s^-1
B: Ridley/ceiling 0.9779, simulated 0.9782
B: momentum rate BH 3.068e+12, Ridley 2.399e+12 s^-1
B: impurity mobility BH 18272, Ridley 20941 cm2/Vs
B: Ridley total with mean distance 3.704e+13 s^-1
B: Ridley total with N^(-1/3) 2.092e+13 s^-1
B: donor partial-wave/Born total 0.938, momentum 0.998
B: acceptor partial-wave/Born total 0.890, momentum 0.900
B: Fermi/Debye beta^2 0.992
B: donor binding 0.00328 eV, bound share at most 0.216
sweep of free density: p, BH momentum*a/v, Ridley total*a/v, momentum*a/v
1e+17 cm^-3: 0.375, 0.0449, 0.3124, 0.0426
1e+16 cm^-3: 3.812, 0.0794, 0.9779, 0.0621
1e+15 cm^-3: 38.190, 0.1143, 1.0000, 0.0656
1e+14 cm^-3: 381.968, 0.1493, 1.0000, 0.0660
no screening: momentum*a/v 0.0660
no screening, 0.001 eV: momentum*a/v 1.850
A at 1e-5 eV: BH rate 1.176e+13 s^-1, Ridley/BH 0.0528
A, zero-energy limit of p 19.20
LO phonon total rate 5.018e+12 s^-1
nonparabolic/parabolic speed 0.9556
```
